# The Hertz-Knudsen ceiling on oxide growth from oxygen gas: verification in Python

```python
"""
Result under test: the Hertz-Knudsen ceiling on oxide growth,
    v_max = (2*Omega/b) * p / sqrt(2*pi*m*k*T),
for an oxide M_aO_b with volume Omega per formula unit, in O2 gas of
molecular mass m, pressure p and temperature T. The gas is ideal, at rest
and undisturbed by the surface; every impinging O2 reacts and stays.
v_max is the growth rate of total oxide thickness.
A film adds entry, diffusion and reaction barriers in series:
    v_max/v = 1/alpha + J*x/(D*Cs) + J/(ks*Cs),
with J the impinging flux, alpha the entry probability, x the thickness,
D the diffusivity, Cs the solubility and ks the interface rate constant.
Example: silicon in low-pressure O2. SI units inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import erf

k_B, N_A = const.k, const.N_A
torr = const.torr


def impinging_flux(p, T, m):
    return p / np.sqrt(2 * np.pi * m * k_B * T)


def growth_ceiling(p, T, m, omega, b):
    return 2 * omega / b * impinging_flux(p, T, m)


def drift_factor(s):
    """Flux ratio for gas drifting to the wall at s*sqrt(2kT/m)."""
    return np.exp(-s**2) + np.sqrt(np.pi) * s * (1 + erf(s))


# ---------------- inputs of the example ----------------
M_O, M_Si = 15.999e-3, 28.085e-3          # kg/mol
m_O2 = 2 * M_O / N_A
p, T = 1e-3 * torr, 1100.0
rho_oxide, rho_Si = 2200.0, 2330.0        # kg/m^3, rough
diameter = 10e-3                          # coupon diameter, m
omega = (M_Si + 2 * M_O) / (rho_oxide * N_A)
omega_Si = M_Si / (rho_Si * N_A)
n_gas = p / (k_B * T)
v_thermal = np.sqrt(k_B * T / m_O2)
J = impinging_flux(p, T, m_O2)
v_max = growth_ceiling(p, T, m_O2, omega, 2)

# ---------------- flux from speed and angle integrals ----------------
speed_part = quad(lambda c: c**3 * np.exp(-c*c/2) / (2*np.pi)**1.5,
                  0, np.inf)[0]
angle_part = 2 * np.pi * quad(lambda a: np.cos(a)*np.sin(a),
                              0, np.pi/2)[0]
J_integral = n_gas * v_thermal * speed_part * angle_part
assert abs(J_integral / J - 1) < 1e-8

mean_speed = v_thermal * quad(
    lambda c: 4*np.pi * c**3 * np.exp(-c*c/2) / (2*np.pi)**1.5,
    0, np.inf)[0]
assert abs(n_gas * mean_speed / 4 / J - 1) < 1e-8

# momentum handed to a reflecting wall must equal the gas pressure
half_moment = quad(lambda w: w*w*np.exp(-w*w/2)/np.sqrt(2*np.pi),
                   0, np.inf)[0]
wall_pressure = 2 * m_O2 * n_gas * v_thermal**2 * half_moment
assert abs(wall_pressure / p - 1) < 1e-8

# ---------------- flux from counting random molecules ----------------
rng = np.random.default_rng(12)
count, column = 2_000_000, 8.0     # column length in thermal speed * time
height = rng.uniform(0, column, count)
velocity = rng.standard_normal(count)
hits = np.count_nonzero(height + velocity < 0)
J_counted = n_gas * v_thermal * hits * column / count
# statistical error is about 0.3 percent; five times that is allowed
assert abs(J_counted / J - 1) < 0.015

# ---------------- atom balance against mass balance ----------------
# model oxides: metal atoms a, oxygen atoms b, metal molar mass, density
for a, b, M_metal, rho in [(1, 2, M_Si, rho_oxide),
                           (2, 3, 0.030, 4000.0),
                           (2, 1, 0.060, 6000.0)]:
    oxygen_mass = J * m_O2
    metal_mass = oxygen_mass / M_O * a / b * M_metal
    v_mass = (oxygen_mass + metal_mass) / rho
    vol = (a * M_metal + b * M_O) / (rho * N_A)
    assert abs(v_mass / growth_ceiling(p, T, m_O2, vol, b) - 1) < 1e-10


# ---------------- barriers in series: discretized film ----------------
def film_flux_numeric(J_in, alpha, x, D, Cs, ks, cells=40):
    g = D / (x / cells)
    A = np.zeros((cells + 1, cells + 1))
    rhs = np.zeros(cells + 1)
    for i in range(cells):
        A[i, i] += g
        A[i + 1, i + 1] += g
        A[i, i + 1] -= g
        A[i + 1, i] -= g
    A[0, 0] += alpha * J_in / Cs
    rhs[0] = alpha * J_in
    A[-1, -1] += ks
    return ks * np.linalg.solve(A, rhs)[-1]


for alpha, x, D, Cs, ks in [(1.0, 1.0, 2.0, 3.0, 5.0),
                            (0.3, 0.5, 1.0, 2.0, 0.4),
                            (1.0, 1e-4, 10.0, 10.0, 1e4)]:
    J_in = 1.7
    J_film = film_flux_numeric(J_in, alpha, x, D, Cs, ks)
    resistance = 1/alpha + J_in*x/(D*Cs) + J_in/(ks*Cs)
    assert abs(J_film * resistance / J_in - 1) < 1e-7
    assert J_film < J_in
assert abs(J_film / J_in - 1) < 1e-3   # last case: barriers nearly absent

# ---------------- drifting gas and sonic inflow ----------------
for u in (-0.5, 0.3, 1.5):
    moving = quad(lambda w: w * np.exp(-(w - u)**2 / 2), 0, np.inf)[0]
    assert abs(moving / drift_factor(u / np.sqrt(2)) - 1) < 1e-7

gamma = 1.4


def fluid_flux(tau):
    """Isentropic n*u in reservoir units; tau = local T / reservoir T."""
    return (tau**(1/(gamma-1))
            * np.sqrt(2*gamma/(gamma-1) * (1 - tau)))


best = minimize_scalar(lambda q: -fluid_flux(q), bounds=(0.01, 0.999),
                       method="bounded", options={"xatol": 1e-9})
sonic_flux = np.sqrt(gamma) * (2/(gamma+1))**((gamma+1)/(2*(gamma-1)))
assert abs(-best.fun / sonic_flux - 1) < 1e-7
sonic_ratio = sonic_flux * np.sqrt(2 * np.pi)
assert sonic_ratio > 1     # a dense gas can exceed the ceiling

# ---------------- mean free path ----------------
v1 = rng.standard_normal((300_000, 3))
v2 = rng.standard_normal((300_000, 3))
relative = (np.linalg.norm(v1 - v2, axis=1).mean()
            / np.linalg.norm(v1, axis=1).mean())
assert abs(relative / np.sqrt(2) - 1) < 0.005   # sampling error 0.1 percent
d_O2 = 0.36e-9                                  # rough collision diameter
free_path = k_B * T / (np.sqrt(2) * np.pi * d_O2**2 * p)
assert free_path > 10 * diameter                # example is nearly collisionless

# ---------------- other derived numbers ----------------
consumed = omega_Si / omega
layer = omega**(1/3)
area = 2 * np.pi * diameter**2 / 4              # both faces
uptake = J * area
sccm = const.atm * 1e-6 / (k_B * 273.15) / 60   # molecules per second
v_outer = (1 - consumed) * v_max
motion_gain = drift_factor(v_outer / (np.sqrt(2) * v_thermal)) - 1

T_gauge = 300.0
gauge_ratio = impinging_flux(p, T_gauge, m_O2) / J

heat_eV, emissivity = 9.0, 0.7                  # rough
heat_flux = J * heat_eV * const.e
T_surface = (T**4 + heat_flux / (emissivity * const.sigma))**0.25
p_active = 1e-5 * torr                          # rough, near 1100 K
SiO_share = p_active / p

# rough dry-oxidation constants at 760 Torr near 1100 K
B_atm = 0.002e-12 / 3600                        # parabolic, m^2/s
linear_atm = 0.004e-6 / 3600                    # linear, m/s
scale = p / const.atm
x_film = 1e-9
x_half = B_atm * scale / (2 * v_max)            # diffusion term equals 1
diffusion_term = x_film / x_half
reaction_term = v_max / (linear_atm * scale)
v_film = v_max / (1 + diffusion_term + reaction_term)
assert v_film < v_max

# ---------------- output ----------------
print("INPUTS")
print(f"O2 pressure                     {p/torr:.1e} Torr")
print(f"gas temperature                 {T:.0f} K")
print(f"O2 molar mass                   {2e3*M_O:.3f} g/mol")
print(f"SiO2 molar mass                 {1e3*(M_Si+2*M_O):.3f} g/mol")
print(f"SiO2 density (rough)            {rho_oxide/1e3:.2f} g/cm3")
print(f"Si density (rough)              {rho_Si/1e3:.2f} g/cm3")
print(f"coupon diameter                 {diameter*1e3:.0f} mm")
print("CEILING")
print(f"O2 molecular mass               {m_O2:.4e} kg")
print(f"gas number density              {n_gas*1e-6:.3e} 1/cm3")
print(f"mean molecular speed            {mean_speed:.1f} m/s")
print(f"flux, formula                   {J*1e-4:.4e} 1/(cm2 s)")
print(f"flux, speed-angle integral      {J_integral*1e-4:.4e} 1/(cm2 s)")
print(f"flux, random counting           {J_counted*1e-4:.4e} 1/(cm2 s)")
print(f"volume per SiO2 unit            {omega*1e27:.5f} nm3")
print(f"v_max                           {v_max*1e9:.2f} nm/s")
print(f"v_max converted                 {v_max*6e7:.2f} um/min")
print(f"Si consumed / oxide thickness   {consumed:.3f}")
print(f"outer surface advance           {v_outer*1e9:.2f} nm/s")
print(f"one-layer thickness             {layer*1e9:.3f} nm")
print(f"time for one layer              {layer/v_max*1e3:.2f} ms")
print(f"O2 uptake, both faces           {uptake:.3e} 1/s")
print(f"O2 feed needed                  {uptake/sccm:.2f} sccm")
print("VALIDITY AND NEGLECTED EFFECTS")
print(f"O2 collision diameter (rough)   {d_O2*1e9:.2f} nm")
print(f"mean free path                  {free_path*1e3:.0f} mm")
print(f"coupon diameter / free path     {diameter/free_path:.3f}")
print(f"sonic flux / ceiling flux       {sonic_ratio:.3f} (gamma {gamma})")
print(f"flux gain by surface motion     {motion_gain:.1e}")
print(f"gauge temperature, if cold      {T_gauge:.0f} K")
print(f"flux factor for cold gauge      {gauge_ratio:.3f}")
print(f"reaction heat per O2 (rough)    {heat_eV:.0f} eV")
print(f"heat flux at ceiling            {heat_flux*1e-4:.2f} W/cm2")
print(f"emissivity (rough)              {emissivity:.1f}")
print(f"surface heating at ceiling      {T_surface-T:.0f} K")
print(f"active-oxidation limit (rough)  {p_active/torr:.0e} Torr")
print(f"oxygen share lost as SiO        {SiO_share:.2f}")
print("FILM BARRIER, ROUGH")
print(f"parabolic constant, 760 Torr    {B_atm*3600e12:.3f} um2/h")
print(f"linear constant, 760 Torr       {linear_atm*3600e6:.3f} um/h")
print(f"film thickness                  {x_film*1e9:.0f} nm")
print(f"thickness where term is 1       {x_half*1e9:.0e} nm")
print(f"diffusion term                  {diffusion_term:.0e}")
print(f"interface reaction term         {reaction_term:.0e}")
print(f"growth with film                {v_film*1e9:.0e} nm/s")
print(f"growth with film / v_max        {v_film/v_max:.0e}")
print("no test failed")
```

It prints:

```
INPUTS
O2 pressure                     1.0e-03 Torr
gas temperature                 1100 K
O2 molar mass                   31.998 g/mol
SiO2 molar mass                 60.083 g/mol
SiO2 density (rough)            2.20 g/cm3
Si density (rough)              2.33 g/cm3
coupon diameter                 10 mm
CEILING
O2 molecular mass               5.3134e-26 kg
gas number density              8.779e+12 1/cm3
mean molecular speed            853.1 m/s
flux, formula                   1.8724e+17 1/(cm2 s)
flux, speed-angle integral      1.8724e+17 1/(cm2 s)
flux, random counting           1.8713e+17 1/(cm2 s)
volume per SiO2 unit            0.04535 nm3
v_max                           84.91 nm/s
v_max converted                 5.09 um/min
Si consumed / oxide thickness   0.441
outer surface advance           47.44 nm/s
one-layer thickness             0.357 nm
time for one layer              4.20 ms
O2 uptake, both faces           2.941e+17 1/s
O2 feed needed                  0.66 sccm
VALIDITY AND NEGLECTED EFFECTS
O2 collision diameter (rough)   0.36 nm
mean free path                  198 mm
coupon diameter / free path     0.051
sonic flux / ceiling flux       1.716 (gamma 1.4)
flux gain by surface motion     1.1e-10
gauge temperature, if cold      300 K
flux factor for cold gauge      1.915
reaction heat per O2 (rough)    9 eV
heat flux at ceiling            0.27 W/cm2
emissivity (rough)              0.7
surface heating at ceiling      13 K
active-oxidation limit (rough)  1e-05 Torr
oxygen share lost as SiO        0.01
FILM BARRIER, ROUGH
parabolic constant, 760 Torr    0.002 um2/h
linear constant, 760 Torr       0.004 um/h
film thickness                  1 nm
thickness where term is 1       4e-09 nm
diffusion term                  2e+08
interface reaction term         6e+10
growth with film                1e-09 nm/s
growth with film / v_max        2e-11
no test failed
```
